**Selection rule and size of the s–d hybridisation gap**

**Statement**

Consider one plane wave of wavevector k and the five d orbitals of a crystal with one atom per primitive cell, under premises 1 to 4 below.

(a) Coupling. The matrix element between the plane wave and the d Bloch sum of magnetic number m is

h_m(k) = g(k) Y₂ₘ*(k̂),
g(k) = 4π (ħ²/2mₑR²) s √(R³/Ω) j₂(kR).

Here k̂ is the direction of k, Ω the cell volume, R the radius at which the d orbital ends, s a pure number that measures its slope there, and j₂ the spherical Bessel function. For small kR, g grows as k².

(b) Selection rule. With the quantisation axis along k, only m = 0 couples. Four d states stay at the d level E_d. For k along Γ–X, taken as the x axis, the coupled orbital is 3x² − r², and the two mixed bands have symmetry Δ₁.

(c) Isotropy. The sum of |h_m|² over m is 5g²/4π. It depends on the length of k and not on its direction.

(d) Bands. The two mixed bands are

E± = (E_k + E_d)/2 ± √[(E_k − E_d)²/4 + γ²],
γ = √(5/4π) g(k)/√(1 − σ).

Here E_k is the energy of the plane wave after it has been made orthogonal to the d states, and σ is the part of its norm removed by that step. At the wavevector k₀ where E_k = E_d, the bands are 2|γ(k₀)| apart.

(e) Meaning of the gap. The value 2|γ(k₀)| is a separation at fixed k between two bands of the same symmetry. The four uncoupled d states lie inside it. The energy window free of both mixed bands is at most |γ(k₀)| wide if E_k starts below E_d at k = 0.

**Premises and conventions**

1. The electrons are independent and spin is left out. The Hamiltonian is H = −(ħ²/2mₑ)∇² + V(r), with V periodic on the lattice. Around each site, V is a spherical function v(r) within a radius R, and the spheres of different sites do not overlap.

2. The d orbitals are φ_m(r) = f(r) Y₂ₘ(r̂) for r < R and zero outside. The function f is real and positive for 0 < r < R, satisfies the radial Schrödinger equation with potential v(r) at energy E_d, and vanishes at r = R. It is normalised, so the integral of f²r² from 0 to R is 1. The slope f′(R) is taken from the inside and is negative. The reduced slope is s = R^(5/2) |f′(R)|.

3. The crystal has N cells and periodic boundary conditions. The plane wave is |k⟩ = exp(ik·r)/√(NΩ). The d Bloch sums are |m,k⟩ = N^(−1/2) Σ_j exp(ik·R_j) φ_m(r − R_j), with R_j the lattice sites.

4. The basis consists of |k⟩ and the five |m,k⟩. Plane waves with wavevectors k + G, where G is a non-zero reciprocal lattice vector, are left out.

**Proof**

*Step 1. The d level is flat.*

Inside its sphere, φ_m satisfies the Schrödinger equation, and outside it is zero. At r = R it is continuous, but its radial derivative jumps from f′(R) to 0. The Laplacian therefore contains the term −f′(R) δ(r − R) Y₂ₘ, and

(H − E_d) φ_m = (ħ²/2mₑ) f′(R) δ(r − R) Y₂ₘ(r̂).

This expression lives on the surface of the sphere. Every d orbital vanishes there: those of the same site because f(R) = 0, those of other sites because the spheres do not overlap. Hence all matrix elements of H − E_d between d orbitals are zero. Orbitals of different sites are also orthogonal, and those of one site are orthonormal through the spherical harmonics. The Bloch sums are thus orthonormal, and

⟨m,k|H|m′,k⟩ = E_d δ_mm′.

*Step 2. The coupling.*

Define h_m = ⟨m,k|(H − E_d)|k⟩. In the Bloch sum, the site j contributes the phase exp(−ik·R_j), which cancels the phase exp(ik·R_j) of the plane wave at that site. The N equal terms combine with the normalisation factors to give

h_m = Ω^(−1/2) ∫ [(H − E_d)φ_m]* exp(ik·r) d³r.

The plane wave has the expansion

exp(ik·r) = 4π Σ_lm i^l j_l(kr) Y_lm(r̂) Y_lm*(k̂).

Orthogonality of the spherical harmonics selects l = 2, for which i² = −1. The angular integral of Y₂ₘ*(r̂) exp(ik·r) is therefore −4π j₂(kr) Y₂ₘ*(k̂). The delta function sets r = R and leaves a factor R²:

h_m = −(4π/√Ω)(ħ²/2mₑ) f′(R) R² j₂(kR) Y₂ₘ*(k̂).

Since −f′(R) = s R^(−5/2), this is the result in (a). The series j₂(x) = (x²/15)(1 − x²/14 + …) gives the k² law.

*Step 3. Making the basis orthogonal.*

The plane wave overlaps the d states. With J(k) the integral of f(r) j₂(kr) r² from 0 to R, the same expansion gives

S_m = ⟨m,k|k⟩ = −(4π/√Ω) J(k) Y₂ₘ*(k̂).

Let σ = Σ_m |S_m|². This is the squared norm of the projection of |k⟩ on the d states. It is less than 1, because |k⟩ does not vanish between the spheres, where all d states do. The state

|k̃⟩ = (|k⟩ − Σ_m S_m |m,k⟩)/√(1 − σ)

is normalised and orthogonal to all five d states. Its coupling to them follows from step 1:

⟨m,k|H|k̃⟩ = (⟨m,k|H|k⟩ − E_d S_m)/√(1 − σ) = h_m/√(1 − σ).

Removing the overlap thus replaces H by H − E_d in the coupling and divides by √(1 − σ). The energy E_k = ⟨k̃|H|k̃⟩ is

E_k = [⟨k|H|k⟩ − 2 Re Σ_m S_m*⟨m,k|H|k⟩ + E_d σ]/(1 − σ).

*Step 4. The selection rule.*

Put the quantisation axis along k. Then k̂ has polar angle zero, where Y₂ₘ vanishes for m ≠ 0 and Y₂₀ = √(5/4π). So h_m = 0 for the four values m = ±1, ±2, and the m = 0 state alone couples to the plane wave.

For k along x, the m = 0 orbital is proportional to 3x² − r². On this line in a cubic crystal, the selection rule also follows from rotations. The plane wave is unchanged by every rotation about the x axis through a site. A quarter turn maps the crystal onto itself and reverses the signs of yz and y² − z². A half turn reverses the signs of xy and xz. Since H is unchanged, each of these four couplings equals its own negative and is zero. The orbital 3x² − r² and the plane wave are both unchanged by all rotations and reflections that leave every point of the x axis in place and map the crystal onto itself. This is the symmetry called Δ₁.

*Step 5. The isotropic sum.*

The addition theorem for spherical harmonics gives Σ_m |Y₂ₘ(k̂)|² = 5/4π for every direction. Hence

Σ_m |h_m|² = (5/4π) g(k)², σ = 20π J(k)²/Ω.

In E_k, the mean potential in ⟨k|H|k⟩ does not depend on k, and the sum over m contains Σ_m |Y₂ₘ|². So E_k, σ and γ all depend on the length of k alone.

The sum is isotropic although its parts are not. Let n_x, n_y, n_z be the components of k̂. The real harmonics of xy, yz and zx are √(15/4π) times n_x n_y, n_y n_z and n_z n_x. These three orbitals carry the fraction 3(n_x²n_y² + n_y²n_z² + n_z²n_x²) of the total squared coupling. The fraction is 0 along Γ–X and 1 along the body diagonal of the cube. The other two d orbitals carry the rest.

*Step 6. The bands.*

In the basis of |k̃⟩ and the m = 0 state, H is the matrix with diagonal elements E_k and E_d and off-diagonal element γ. The other four d states are eigenstates at E_d. The secular equation is

(E − E_k)(E − E_d) = γ²,

and its roots are the energies E± in (d). Their separation is

D(k) = E₊ − E₋ = √[(E_k − E_d)² + 4γ²],

which equals 2|γ| where E_k = E_d.

The weight of |k̃⟩ in each state follows from the second row of the matrix. The ratio of the d amplitude to the plane-wave amplitude is γ/(E − E_d), so the plane-wave weight is (E − E_d)²/[(E − E_d)² + γ²]. Inserting the secular equation gives

w± = ½ [1 ± (E_k − E_d)/D].

At the crossing, each mixed state is half plane wave and half d state.

*Step 7. Fixed-k separation and energy window.*

The secular equation implies (E₊ − E_d)(E₋ − E_d) = −γ². For γ ≠ 0, one mixed band thus lies above E_d and the other below it. The four uncoupled states lie between them.

Let E_k rise with k and start below E_d. At k = 0, j₂ vanishes, so γ = 0 and E₊ = E_d. At k₀, the lower band reaches E_d − |γ(k₀)|. An energy window above the whole lower band and below the whole upper band therefore has a width of at most |γ(k₀)|, half the separation at k₀.

The function j₂(x) rises from x = 0 to its first maximum at x = 3.34. For kR below this value, g rises with k. So does J, because f is positive, and hence σ and |γ| rise too. For k > k₀, both terms in D² then exceed their values at k₀. At k₀, the derivative of D² is 8γ dγ/dk, which is positive. The smallest fixed-k separation thus occurs below k₀ and is smaller than 2|γ(k₀)|. If γ were independent of k, it would occur at k₀ and equal 2|γ|.

*Step 8. Bounds on the size.*

The removed norm σ depends on the whole function f, but it can be bounded without knowing f. Since f is normalised, the Cauchy–Schwarz inequality states that J² is at most the integral of j₂(kr)² r² from 0 to R. Carrying out that integral gives

σ ≤ σ_max = (10πR³/Ω) [j₂(kR)² − j₁(kR) j₃(kR)].

With h(k) = √(5/4π) |g(k)| and σ_max < 1,

h ≤ |γ| ≤ h/√(1 − σ_max),
h = √(20π) (ħ²/2mₑR²) s √(R³/Ω) |j₂(kR)|.

The size of the gap at k₀ is thus enclosed between two values that require R, Ω, s and k₀.

**Numerical illustration: Δ₁ bands along Γ–X**

The illustration uses a model fcc metal along Γ–X. Its parameters are assumed, and the results belong to the model:

- cubic lattice constant a = 3.6 Å (assumed), so Ω = a³/4 = 11.7 Å³;
- sphere radius R = 1.2 Å (assumed), below half the nearest-neighbour distance, 1.27 Å;
- reduced slope s = 1.5 (assumed);
- E_k = ħ²k²/2mₑ (assumed), with energies measured from the bottom of this parabola;
- d level E_d = 5.5 eV (assumed).

*Crossing.* Setting E_k = E_d gives k₀ = √(2mₑE_d)/ħ = 1.20 Å⁻¹. The distance from Γ to X is 2π/a = 1.75 Å⁻¹, so the crossing lies at the fraction 0.688 of the line.

*Coupling.* At the crossing, k₀R = 1.44 and j₂(k₀R) = 0.119. The energy scale ħ²/2mₑR² is 2.65 eV. The lower bound is

h(k₀) = 1.44 eV.

Keeping just the leading term x²/15 of j₂ would give 1.68 eV instead.

*Bounds.* The upper bound on the removed norm is σ_max = 0.0202. Hence |γ(k₀)| lies between 1.443 and 1.458 eV, and the separation of the two Δ₁ bands at k₀ satisfies

2.886 eV ≤ 2|γ(k₀)| ≤ 2.915 eV.

*Bands near the crossing.* The following energies use the lower bound h(k) for |γ|. A larger |γ| moves E₋ down and E₊ up. The last entry is the plane-wave weight w₋ of the lower band.

- k = k₀/2: E_k = 1.38 eV, E₋ = 1.34 eV, E₊ = 5.54 eV, w₋ = 0.991
- k = 3k₀/4: E_k = 3.09 eV, E₋ = 2.81 eV, E₊ = 5.78 eV, w₋ = 0.906
- k = k₀: E_k = 5.5 eV, E₋ = 4.06 eV, E₊ = 6.94 eV, w₋ = 1/2
- k = 5k₀/4: E_k = 8.59 eV, E₋ = 4.47 eV, E₊ = 9.63 eV, w₋ = 0.200

The lower band changes from mostly plane wave to mostly d state as k passes through k₀.

*Smallest separation.* With the same coupling h(k), the smallest fixed-k separation is 2.62 eV, at k = 0.892 k₀. It is smaller than 2h(k₀) and lies below the crossing, as step 7 requires. The energy window free of both Δ₁ bands is at most 1.46 eV wide, and the four uncoupled d states remain at 5.5 eV.